# Bergman's spectral representation and its first moment in two-phase dielectrics

**Q.** A gate insulator made of high-permittivity particles in a polymer has a complicated internal field. How can its effective permittivity separate into a material part and a geometrical part?

**A.** Because the two materials enter the field equation through one number. Let the inclusions have relative permittivity $\varepsilon_1$ and volume fraction $f$, and let the host have $\varepsilon_2$. The indicator $\theta(\mathbf r)$ is 1 in the inclusions and 0 in the host. Then

$$\varepsilon(\mathbf r)=\varepsilon_2+(\varepsilon_1-\varepsilon_2)\theta=\varepsilon_2\left(1-\frac{\theta}{s}\right),\qquad s=\frac{\varepsilon_2}{\varepsilon_2-\varepsilon_1}.$$

I assume linear, local, isotropic phases with sharp interfaces, and a structure small enough beside the wavelength for electrostatics to hold. The permittivities may be complex. The structure is periodic, and $\langle\cdot\rangle$ is the average over a cell. The mean field is a unit vector $\mathbf e$, and the effective permittivity along it is $\varepsilon_e=\langle\mathbf e\cdot\varepsilon\mathbf E\rangle$.

**Q.** The field still depends on $s$ in some unknown way.

**A.** That dependence can be solved for. The equations are $\nabla\cdot(\varepsilon\mathbf E)=0$ and $\nabla\times\mathbf E=0$. Dividing the first by $\varepsilon_2$ gives $\nabla\cdot\mathbf E=\nabla\cdot(\theta\mathbf E)/s$. For a Fourier component with $\mathbf k\neq0$,

$$\mathbf k\cdot\mathbf E_{\mathbf k}=\frac1s\,\mathbf k\cdot(\theta\mathbf E)_{\mathbf k}.$$

Zero curl makes $\mathbf E_{\mathbf k}$ parallel to $\mathbf k$, so $\mathbf E_{\mathbf k}=\hat{\mathbf k}(\hat{\mathbf k}\cdot\mathbf E_{\mathbf k})=\hat{\mathbf k}\,\hat{\mathbf k}\cdot(\theta\mathbf E)_{\mathbf k}/s$. The component at $\mathbf k=0$ is $\mathbf e$. Together,

$$\mathbf E=\mathbf e+\frac1s\,\Gamma\theta\mathbf E,$$

where $\Gamma$ multiplies each component with $\mathbf k\ne0$ by $\hat{\mathbf k}\hat{\mathbf k}$ and removes the mean. It is the orthogonal projector on gradient fields of zero mean. Now multiply by $\theta$ and use $\theta^2=\theta$:

$$\theta\mathbf E=\theta\mathbf e+\frac1s A\,\theta\mathbf E,\qquad A=\theta\Gamma\theta,$$

$$(s-A)\,\theta\mathbf E=s\,\theta\mathbf e.$$

The operator $A$ contains the geometry and no permittivity.

**Q.** When may you invert $s-A$?

**A.** Use the inner product $\langle\mathbf a|\mathbf b\rangle=\langle\mathbf a^*\cdot\mathbf b\rangle$. Both $\theta$ and $\Gamma$ are orthogonal projectors, so $A$ is self-adjoint, and

$$0\le\langle\psi|A|\psi\rangle=\|\Gamma\theta\psi\|^2\le\|\theta\psi\|^2\le\|\psi\|^2 .$$

Its spectrum lies in $[0,1]$, and the inverse exists for every $s$ outside that interval. Since $\varepsilon_1/\varepsilon_2=1-1/s$, the excluded values are the ratios on the real half-line $(-\infty,0]$, together with the infinite ratio at $s=0$. Ordinary dielectrics, with or without loss, avoid them.

**Q.** And the effective permittivity?

**A.** Average the displacement along $\mathbf e$:

$$\varepsilon_e=\varepsilon_2\left(\langle\mathbf e\cdot\mathbf E\rangle-\frac1s\langle\mathbf e\cdot\theta\mathbf E\rangle\right)=\varepsilon_2\left(1-\frac1s\langle\mathbf e\cdot\theta\mathbf E\rangle\right).$$

Define $F(s)=1-\varepsilon_e/\varepsilon_2$. Inserting $\theta\mathbf E=s(s-A)^{-1}\theta\mathbf e$ cancels the factor $s$. The result lies inside the inclusions, so $\mathbf e$ on the left may be replaced by $\theta\mathbf e$:

$$F(s)=\langle\theta\mathbf e|(s-A)^{-1}|\theta\mathbf e\rangle=\int_0^1\frac{\mu(dx)}{s-x}.$$

The last step is the spectral theorem. On a finite grid it is the expansion in eigenvectors $\psi_n$ of $A$, with $A\psi_n=x_n\psi_n$ and weights $w_n=|\langle\psi_n|\theta\mathbf e\rangle|^2\ge0$. This is Bergman's representation. Writing $\mu(dx)=m(x)\,dx$ defines the spectral density $m$, which may contain delta peaks.

**Q.** Do peaks at the ends of the interval mean anything?

**A.** There is none at $x=1$. If $A\psi=\psi$, the chain of inequalities above becomes a chain of equalities, so $\theta\psi=\psi$ and $\Gamma\psi=\psi$. The second makes the mean of $\psi$ vanish. Hence $\langle\theta\mathbf e|\psi\rangle=\langle\mathbf e|\theta\psi\rangle=\langle\mathbf e|\psi\rangle=0$, and the weight is zero.

A peak of weight $w_0$ at $x=0$ contributes $-\varepsilon_2w_0/s=w_0(\varepsilon_1-\varepsilon_2)$ to $\varepsilon_e$. Let $\varepsilon_2\to0^+$ at fixed $\varepsilon_1>0$. This term tends to $w_0\varepsilon_1$. The rest of the spectrum gives $(\varepsilon_1-\varepsilon_2)\int_{x>0}|s|\,\mu(dx)/(|s|+x)$, which vanishes with $|s|$. So $w_0>0$ means that the inclusions carry flux across the sample without help from the host.

**Q.** What can be said about $\mu$ without solving for the eigenvectors?

**A.** Its moments $\mu_n=\int x^n\mu(dx)=\langle\theta\mathbf e|A^n|\theta\mathbf e\rangle$ can be found one by one. The zeroth is $\mu_0=\langle\theta\rangle=f$. For the first, $\theta^2=\theta$ again gives

$$\mu_1(\mathbf e)=\langle\theta\mathbf e|\Gamma|\theta\mathbf e\rangle=\sum_{\mathbf k\neq0}|\theta_{\mathbf k}|^2(\hat{\mathbf k}\cdot\mathbf e)^2 .$$

This still depends on the shape. Now add the results for three orthogonal directions. Since $\sum_i(\hat{\mathbf k}\cdot\mathbf e_i)^2=1$,

$$\sum_{i=1}^3\mu_1(\mathbf e_i)=\sum_{\mathbf k\neq0}|\theta_{\mathbf k}|^2=\langle\theta^2\rangle-\langle\theta\rangle^2=f-f^2 .$$

The second equality is Parseval's theorem with the term $|\theta_0|^2=f^2$ taken out. In a stationary ergodic random medium the sum becomes an integral over the fluctuation spectrum of $\theta$, whose total is the same variance.

If the mixture is isotropic, $F(s)$ is the same for all $\mathbf e$. For $|s|>1$ it has the expansion $F=\mu_0/s+\mu_1/s^2+\dots$, so $\mu_1$ is the same too, and each of the three equal terms is

$$\mu_1=\frac{f(1-f)}{3}.$$

In $d$ dimensions the same count gives $f(1-f)/d$. If the density is normalised to one instead of $f$, its mean is $(1-f)/3$.

**Q.** Must the structure look the same in all directions?

**A.** No. The proof uses the isotropy of the permittivity tensor, which cubic symmetry already supplies. Without it the one-third law can fail badly. Take a laminate with the field along its normal:

$$\frac{\varepsilon_e}{\varepsilon_2}=\frac{\varepsilon_1/\varepsilon_2}{f+(1-f)\varepsilon_1/\varepsilon_2}=\frac{s-1}{s-(1-f)},\qquad F=\frac{f}{s-(1-f)} .$$

The first moment is $f(1-f)$. For a field in the plane of the layers, $\varepsilon_e=f\varepsilon_1+(1-f)\varepsilon_2$, so $F=f/s$ and the first moment is zero. The three directions give $f(1-f),0,0$: the sum survives and the equal division does not.

**Q.** I would like to see an isotropic mixture whose spectrum is known.

**A.** Take a sphere of $\varepsilon_1$ coated by $\varepsilon_2$, with outer radius 1 and core radius $a$, where $a^3=f$. Choose the surrounding medium so that the field outside stays uniform. With $\vartheta$ the angle from the field, the potentials are $-Pr\cos\vartheta$ in the core, $-(Br+C/r^2)\cos\vartheta$ in the shell and $-r\cos\vartheta$ outside. Continuity of potential and normal displacement requires

$$P=B+\frac Cf,\quad \varepsilon_1P=\varepsilon_2\left(B-\frac{2C}f\right),\quad B+C=1,\quad \varepsilon_e=\varepsilon_2(B-2C).$$

The first two give $C=-f\beta B$ with $\beta=(\varepsilon_1-\varepsilon_2)/(\varepsilon_1+2\varepsilon_2)$. The third gives $B=1/(1-f\beta)$. Therefore

$$\frac{\varepsilon_e}{\varepsilon_2}=\frac{1+2f\beta}{1-f\beta}=1+\frac{3f\beta}{1-f\beta}.$$

From $\varepsilon_1/\varepsilon_2=1-1/s$ one finds $\beta=-1/(3s-1)$, and so

$$F(s)=\frac{3f}{3s-1+f}=\frac{f}{s-(1-f)/3}.$$

Such spheres do not disturb the field outside, so space can be filled with scaled copies of them. Their spectrum is one peak of weight $f$ at $(1-f)/3$, with first moment $f(1-f)/3$.

**Q.** One peak could be a lucky case. Is there a continuous one?

**A.** The Bruggeman approximation treats both phases alike:

$$f\frac{\varepsilon_1-\varepsilon_e}{\varepsilon_1+2\varepsilon_e}+(1-f)\frac{\varepsilon_2-\varepsilon_e}{\varepsilon_2+2\varepsilon_e}=0 .$$

With $h=\varepsilon_1/\varepsilon_2$ and $u=\varepsilon_e/\varepsilon_2$, clearing the denominators gives $2u^2-bu-h=0$, where $b=(3f-1)h+2-3f$. Thus $u=(b+\sqrt{b^2+8h})/4$. Approaching the real axis from above, $\mathrm{Im}\,F=-\pi m(x)$. The continuous density is therefore $m(x)=\sqrt{-(b^2+8h)}/(4\pi)$ at $h=1-1/x$, wherever the root is real. For $f>1/3$ and large $h$, $u\to(3f-1)h/2$, which is a peak of weight $(3f-1)/2$ at $x=0$.

At $f=0.5$, numerical quadrature gives 0.250 in the band. The peak holds the other 0.250, and the first moment is 0.0833, equal to $0.25/3$. At $f=0.2$ there is no peak at zero, and the first moment is 0.0533, equal to $0.16/3$.

**Q.** What does the first moment buy in practice?

**A.** It fixes the second order in weak contrast. With $\delta=\varepsilon_1/\varepsilon_2-1=-1/s$,

$$\frac{\varepsilon_e}{\varepsilon_2}=1+f\delta-\frac{f(1-f)}3\delta^2+\dots,$$

which is guaranteed to converge for $|\delta|<1$. At strong contrast the moment gives bounds. Let $\varepsilon_1>\varepsilon_2>0$, so that $s<0$ and

$$\frac{\varepsilon_e}{\varepsilon_2}=1+\int\frac{\mu(dx)}{|s|+x}.$$

The integrand is convex in $x$, and the mean of $x$ is $(1-f)/3$. Jensen's inequality gives

$$\varepsilon_e\ge\varepsilon_2\left[1+\frac{f}{|s|+(1-f)/3}\right].$$

For the other side, exchange the roles of the phases. Now $s'=\varepsilon_1/(\varepsilon_1-\varepsilon_2)>1$, the total weight is $1-f$ and the mean is $f/3$. The function $1/(s'-x)$ is convex on $[0,1]$, so $1-\varepsilon_e/\varepsilon_1\ge(1-f)/(s'-f/3)$, or

$$\varepsilon_e\le\varepsilon_1\left[1-\frac{1-f}{s'-f/3}\right].$$

These are the Hashin–Shtrikman bounds. The coated spheres attain the lower one.

**Q.** Put numbers in. Choose something a device engineer would recognise.

**A.** Consider BaTiO$_3$ nanoparticles in a polymer, as a gate insulator for printed transistors. Rough values are $\varepsilon_1=200$ for small particles and $\varepsilon_2=3.5$. I place one particle in each 64 nm cell of a simple cubic lattice. The film is eight cells thick, 512 nm, and carries 10 V, a mean field of 0.195 MV/cm.

For the calculation each lattice cell is cut into $9^3$ voxels. The particle is a stepped sphere of 147 voxels, so $f=147/729=0.2016$. Potentials sit on the voxel corners, and each voxel has one field vector. The discrete $\Gamma$ is again a projector on one direction for each $\mathbf k\ne0$, so the moment proof carries over to the grid. Diagonalising $A$ gives $\mu_0=0.2016$ and $\mu_1=0.05366$, and $f(1-f)/3=0.05366$.

**Q.** That uses your own operator. Can the moment be obtained without it?

**A.** Yes, from the curvature of $\varepsilon_e$. Solve $\nabla\cdot(\varepsilon\mathbf E)=0$ directly on the grid at $\delta=\pm0.01$ with $\varepsilon_2=1$. The combination $-[\varepsilon_e(\delta)+\varepsilon_e(-\delta)-2]/(2\delta^2)$ isolates $\mu_1$ up to terms of order $\delta^2$, and it gives 0.05366.

A rod of $2\times2\times4$ voxels in a periodic cell of $5^3$ shows the anisotropic case. On this coarse grid its first moments are 0.0472, 0.0472 and, along the rod, 0.0172. For the same rod in the continuum they are about 0.048, 0.048 and 0.016. One third of $f(1-f)$ would be 0.0372. The sum is 0.1116, equal to $f(1-f)$.

**Q.** What permittivity does the film have?

**A.** Here $s=3.5/(3.5-200)=-0.0178$. The spectral sum gives $\varepsilon_e=6.58$, and a direct field solution on the same grid agrees to rounding error. Cutting every voxel into $3^3$ smaller ones, with the body unchanged, gives 6.69. The coarse grid is thus 1.6% below the finer one, and I would quote 6.7 for this stepped body. The comparisons below all use the coarse grid and its value 6.58.

The lower bound is $3.5\,[1+0.2016/(0.0178+0.2661)]=5.99$ and the upper one is 32.0. The stepped array lies 10% above the lower bound because its spectrum is spread out. The steps on the particles cause most of this excess: smooth spheres of the same volume in the same lattice would give 6.0, almost on the bound. On the coarse grid the three strongest peaks are at $x=0.272$, 0.349 and 0.106, with weights 0.057, 0.042 and 0.036. The last alone adds $3.5\times0.0364/(0.0178+0.1056)=1.03$ to $\varepsilon_e$. At the mean position 0.266 the same weight would add 0.45. Individual peaks depend on the mesh: on finer grids the first two break up into many weaker ones, while the low-lying weight persists, about 0.05 near $x=0.11$.

The weak-contrast series is useless here. With $\delta=56.1$, its first three terms give $3.5\,(1+11.3-169)\approx-549$.

The capacitance per area is $\varepsilon_0\varepsilon_e/t=11.4$ nF/cm$^2$. An SiO$_2$ film of permittivity 3.9 with that capacitance would be 303 nm thick.

**Q.** BaTiO$_3$ is neither isotropic nor linear. Does 200 mean anything?

**A.** It is an uncertain input, but the result depends on it weakly. As $\varepsilon_1\to\infty$, $s\to0$, and these isolated particles have no peak at $x=0$. So $\varepsilon_e$ saturates at $\varepsilon_2[1+\int\mu(dx)/x]=6.91$, only 5% above 6.58. Finer grids move the limit to about 7.05, again 5% above their value of 6.7.

For aligned single-domain particles I take rough crystal values of 2000 across the polar axis and 100 along it. Direct solutions then give 6.34 with the polar axis along the field and 6.88 with it across.

The mean field in a particle follows from $\langle\mathbf e\cdot\theta\mathbf E\rangle=sF$. Relative to the applied field it is $sF/f=0.078$, which makes 0.015 MV/cm. Suppose the particle permittivity falls as $1/[1+(E/E_h)^2]$ with a rough $E_h=0.1$ MV/cm. At the mean particle field it drops to 195.5, and $\varepsilon_e$ changes by 0.1%. The field inside a stepped particle is uneven, so the permittivity falls much further near the step edges, where the field approaches $E_h$ and this rough law is doubtful. Applied point by point, it changes $\varepsilon_e$ by several times the 0.1%, though still by less than 1%.

**Q.** The field expelled from the particles must go somewhere. Does the polymer survive?

**A.** At the pole of a coated sphere the polymer field is $B-2C/f=(1+2\beta)/(1-f\beta)=3.58$ times the mean field, or 0.70 MV/cm. The coated sphere leaves out the neighbour along the field, however. In the array, the potential drops by 1.25 V per cell along the line through the particle centres. At its mean field the particle takes about 0.08 V of this, which leaves an average of about 0.8 MV/cm across the 14 nm polymer gap. The local peak is at least that large. The average alone is a little over a quarter of a rough breakdown field of 3 MV/cm. At the sharp edges of the stepped particle the field has no mesh limit: its largest value passes 1.6 MV/cm when each voxel is cut into $12^3$ and keeps rising. The estimate therefore covers the average gap field only, not edges or touching particles.

For tunnelling, the polymer gap between neighbours is 14 nm. I take a rough barrier $\phi=1$ eV, the free-electron mass $m$ and the pole field $E_p$ across the whole gap. The barrier then falls almost to zero at the far side. The WKB exponent is close to $4\sqrt{2m}\,\phi^{3/2}/(3\hbar qE_p)$, with $q$ the elementary charge, and its value is 98 at the coated-sphere field. At the larger gap field of about 0.8 MV/cm the barrier reaches zero inside the gap, and the same formula gives about 85. Direct tunnelling is negligible; transport through traps is not covered.

**Q.** And slow signals, electrodes and heat?

**A.** A particle conductivity $\sigma$ adds $i\sigma/(\omega\epsilon_0)$ to $\varepsilon_1$, for time dependence $e^{-i\omega t}$. Since $s-x=[\varepsilon_1x+\varepsilon_2(1-x)]/(\varepsilon_2-\varepsilon_1)$, a single peak relaxes at

$$\omega=\frac{\sigma x}{\epsilon_0[\varepsilon_1x+\varepsilon_2(1-x)]}.$$

With a rough $\sigma=10^{-10}$ S/cm and $x=(1-f)/3$, $\omega/2\pi=0.86$ Hz. Far below this frequency the particles act as metal and $\varepsilon_e$ tends to 6.91, if the polymer does not conduct.

A 5 nm polymer skin at each electrode, within the same total thickness and treated as a simple series layer, lowers the film's permittivity to 6.47. If warming raised the polymer permittivity by 5%, with the particles unchanged, the result would be 6.90.

**Q.** So the model is good to about 5%?

**A.** No. For this regular array of stepped particles, each of these estimates moves the result by about 5% or less, but the particle shape matters more: smooth spheres would lower it by about 9%. A real film also breaks another assumption: its particles are disordered and may cluster. The Bruggeman formula, one model of a disordered mixture, gives 7.8 at the same $f$, 19% higher. For an isotropic film of these two phases, $f$ and the first moment confine $\varepsilon_e$ to the range from 6.0 to 32. Narrowing that range takes further knowledge of how the particles are arranged.
